Working notes: transfer curve of a p-bit made from a stochastic magnetic junction

Conventions. The free layer is a single macrospin with fixed moment μ and direction m, and I write u = m_z. The energy E(u) is symmetric about the film normal z. γ and e are positive, B is in tesla, and k is the Boltzmann constant. The spin current is polarised along z. A charge current I supplies angular momentum at the rate ħηI/(2e), with η independent of angle, and I > 0 pushes m towards +z. There is no field-like torque. The read-out exerts no torque. Angle brackets denote stationary averages.

PROBLEM 1. How does u move without thermal noise?

Solution. The moment μ carries angular momentum μ/γ. Dividing the supplied rate by it gives a torque rate γb, with

b = ħηI/(2eμ).

Only the component transverse to m turns the magnet, so the Gilbert equation reads

dm/dt = −γ m×B + α m×dm/dt − γb m×(m×z).

I take m× of both sides. Since m·dm/dt = 0, m×(m×dm/dt) = −dm/dt, and also m×(m×(m×z)) = −m×z. Substituting back,

(1+α²) dm/dt = −γ m×B − αγ m×(m×B) − γb m×(m×z) + αγb m×z.

The axial energy gives B = B_z z with B_z = −E′(u)/μ. The terms in m×z have no z component, while −m×(m×z) has the z component 1−u². Hence

du/dt = A(u)(1−u²), A = γ(αB_z + b)/(1+α²).

The field enters multiplied by α and the spin torque does not. For the motion of u, the current therefore acts like an extra field b/α along z. No small-α expansion was needed.

PROBLEM 2. What is the stationary distribution of u at temperature T?

Solution. I take thermal agitation that, acting alone, makes m diffuse isotropically over the sphere with a constant D. I also assume that the current leaves this agitation unchanged. For an axially symmetric density P(u), the probability flux in u is

J = (1−u²)[A P − D P′].

Precession carries probability around z and leaves J untouched.

First I fix D at I = 0, where P must be the Boltzmann distribution exp(−E/kT). Zero flux requires A/D = −E′/kT. With A = −γαE′/[μ(1+α²)] this gives

D = γαkT/[μ(1+α²)].

Now I switch on the current. In a stationary state J does not depend on u. For a regular density it vanishes at u = ±1, so it vanishes everywhere. Then

d ln P/du = A/D = −E′/kT + μb/(αkT).

Integrating,

P(u) ∝ exp(−E(u)/kT + x u), x = ħηI/(2eαkT).

The moment μ has cancelled from x. It is convenient to define the current scale

I₀ = 2eαkT/(ħη), so that x = I/I₀.

PROBLEM 3. Express x through the critical current of a perpendicular magnet.

Solution. I take the uniaxial energy E = ΔkT(1−u²), with Δ > 0 the barrier in units of kT. Then B_z = B_k u, with B_k = 2ΔkT/μ.

I define I_c0 as the current at which the state u = −1 loses stability in the noise-free equation. Setting u = −1+ε and keeping first order in ε,

dε/dt = 2γ(b − αB_k)ε/(1+α²).

The threshold is b = αB_k, which means

I_c0 = 4eαΔkT/(ħη) = 2ΔI₀, and so x = 2ΔI/I_c0.

The tilted weight tells the same story. Apart from a constant, its exponent is Φ(u) = Δu² + xu. This has a minimum at u* = −x/(2Δ) = −I/I_c0. For 0 ≤ I ≤ I_c0 the barrier for leaving the down state, in units of kT, is

Φ(−1) − Φ(u*) = Δ(1 − I/I_c0)².

It disappears at I_c0, in agreement with the stability calculation. For Δ = 0 both I_c0 and Δ vanish, so there I use x = I/I₀.

PROBLEM 4. Find ⟨u⟩ for an isotropic magnet and for a magnet with a very high barrier.

Solution. Isotropic case, Δ = 0: the normalisation is

∫ exp(xu) du = 2 sinh x/x, taken from −1 to 1.

The mean is the derivative of its logarithm with respect to x:

⟨u⟩ = coth x − 1/x.

High barrier, Δ → ∞ at fixed x: I treat the two halves of the interval separately and set u = ±(1 − s/(2Δ)), with s running from 0 to 2Δ. The exponent becomes

Δu² + xu = Δ ± x − s + s²/(4Δ) ∓ xs/(2Δ).

At fixed s the last two terms vanish in the limit. On the whole range s²/(4Δ) ≤ s/2, so, once the common factor exp(Δ) is removed, the integrand stays below exp(|x| − s/2). Dominated convergence then lets me take the limit under the integral. Each half contributes the same factor times exp(±x), concentrated at u = ±1. Therefore

⟨u⟩ → (eˣ − e⁻ˣ)/(eˣ + e⁻ˣ) = tanh x.

So tanh x belongs to the two-state limit. A finite barrier needs the full integral.

PROBLEM 5. Find ⟨u⟩ and its initial slope for any Δ > 0.

Solution. I define

Z(x) = ∫ exp[−Δ(1−u²) + xu] du, from −1 to 1.

The derivative of the integrand with respect to u is (2Δu + x) times the integrand. Integrating that derivative gives the difference of the end values, 2 sinh x. Thus

2 sinh x = (2Δ⟨u⟩ + x)Z(x),

⟨u⟩ = sinh x/[ΔZ(x)] − x/(2Δ).

One integral per current gives the transfer curve. It is odd in x because Z is even.

Differentiating the average gives d⟨u⟩/dx = ⟨u²⟩ − ⟨u⟩², which is positive, so the curve rises monotonically. At x = 0 its slope is

S = ⟨u²⟩₀ = 1/[ΔZ(0)] − 1/(2Δ),

where the subscript 0 marks zero current. Raising Δ changes S at the rate dS/dΔ = ⟨u⁴⟩₀ − ⟨u²⟩₀² > 0. The slope therefore climbs from 1/3 for the isotropic magnet towards 1 in the two-state limit. In terms of current,

d⟨u⟩/dI = S/I₀ at I = 0.

PROBLEM 6. What do the junction conductance and a thresholded bit report?

Solution. I model the tunnel conductance as linear in the cosine between the layers, with the reference layer fixed along +z:

G = (G_P + G_AP)/2 + (G_P − G_AP)u/2.

Averaging replaces u by ⟨u⟩. The mean conductance, centred and divided by (G_P − G_AP)/2, is therefore the curve of Problem 5.

A comparator set at the midpoint instead produces s = +1 for u > 0 and s = −1 for u < 0. Folding the negative half of the integral onto the positive half gives

⟨s⟩ = ∫ w sinh(xu) du / ∫ w cosh(xu) du, w = exp[−Δ(1−u²)],

with both integrals from 0 to 1. The probability of reading +1 is (1+⟨s⟩)/2. The initial slope of this digital curve is

S_d = ⟨|u|⟩₀ = (1 − e^(−Δ))/[ΔZ(0)].

For Δ = 0 the integrals are elementary and give

⟨s⟩ = (cosh x − 1)/sinh x = tanh(x/2).

The same folding puts an extra factor u into the numerator for ⟨u⟩. Since u < 1 inside the interval, ⟨u⟩ < ⟨s⟩ for x > 0. Also tanh(xu) < tanh x there, so sinh(xu) < tanh x · cosh(xu). Hence, for finite Δ and x > 0,

⟨u⟩ < ⟨s⟩ < tanh x.

Thresholding brings the output closer to the two-state curve without reaching it.

PROBLEM 7. Apply this to a perpendicular dot with Δ = 5 and α = 0.01 at T = 300 K.

Solution. I still need the spin-current efficiency and take an assumed η = 0.6. The current values below belong to this model dot. The current scales are

I₀ = 2eαkT/(ħη) = 210 nA,
I_c0 = 2ΔI₀ = 2100 nA.

For the initial slopes I evaluate Z(0) = 0.2314 and find

analogue output: S = 0.764,
thresholded output: S_d = 0.858.

The current that sets the initial analogue slope is I₀/S = 274 nA. Using tanh x for this dot would make that slope too large by a factor 1/S = 1.31.

Next I evaluate the curve at four currents, using the formula of Problem 5 for ⟨u⟩ and the ratio of integrals of Problem 6 for ⟨s⟩.

x = 1: I = 210 nA, I/I_c0 = 0.100
   ⟨u⟩ = 0.6207, ⟨s⟩ = 0.6945
   tanh x = 0.7616, coth x − 1/x = 0.3130

x = 2: I = 420 nA, I/I_c0 = 0.200
   ⟨u⟩ = 0.8436, ⟨s⟩ = 0.9357
   tanh x = 0.9640, coth x − 1/x = 0.5373

x = 3: I = 629 nA, I/I_c0 = 0.300
   ⟨u⟩ = 0.8989, ⟨s⟩ = 0.9873
   tanh x = 0.9951, coth x − 1/x = 0.6716

x = 4: I = 839 nA, I/I_c0 = 0.400
   ⟨u⟩ = 0.9162, ⟨s⟩ = 0.9973
   tanh x = 0.9993, coth x − 1/x = 0.7507

Reversing the current reverses the sign of every output. In each row the analogue mean lies between the isotropic and the two-state curves, and the thresholded mean lies between the analogue mean and tanh x. At x = 1 the comparator reads +1 with probability 0.847; at zero current this probability is 1/2.

The transfer curve I keep for this dot is therefore

⟨m_z⟩ = sinh x/[ΔZ(x)] − x/(2Δ), x = ħηI/(2eαkT) = 2ΔI/I_c0,

with coth x − 1/x as its zero-barrier limit and tanh x as its high-barrier limit.